\section*{Chromium loss from a chromia-lined duct: exponential saturation and flow-proportional loss}

\section{What dimensions and symmetry fix}

Hot moist air flows steadily through a duct whose wall is covered with chromia. The oxide reacts to form a volatile hydroxide,
\begin{equation}
\tfrac12\mathrm{Cr_2O_3}+\mathrm{H_2O}+\tfrac34\mathrm{O_2}
\rightleftharpoons \mathrm{CrO_2(OH)_2},
\end{equation}
and the gas carries it away. Let $Q$ be the volume flow at duct temperature, $L$ the length, $P$ the wetted perimeter and $S=PL$ the wall area. The vapour concentration at the wall is $c_s$. The mass-transfer coefficient $k$ is defined by the flux from wall to gas, $j=k(c_s-c)$, where $c$ is the concentration in the gas. We seek the total chromium loss rate $M$, in moles per unit time. Each vapour molecule carries one chromium atom.

If $k$ is constant, every unit of wall area acts alike. Stretching the duct while narrowing its perimeter, with the area already passed held fixed, leaves the sequence of exchanges unchanged. The cross-section determines how much vapour is stored in the duct, but storage does not change in steady flow. Hence $M$ depends on $Q$, $k$, $S$ and $c_s$ alone. These five quantities involve three dimensions (amount, length, time), so there are two dimensionless groups, and
\begin{equation}
M=Qc_s\,F(N),\qquad N=\frac{kS}{Q}=\frac{kPL}{Q}.
\label{eq:form}
\end{equation}

The ends of $F$ follow at once for gas that enters free of chromium. If $N\ll1$, the gas stays nearly clean, the whole wall emits at the rate $kc_s$, and $M\simeq kSc_s$, so $F\simeq N$. If $N\gg1$, the gas leaves saturated and $F\to1$. The first loss does not depend on flow; the second is proportional to it. The two derivations below give the function between these ends,
\begin{equation}
F(N)=1-e^{-N}.
\label{eq:F}
\end{equation}

\section{Conditions}

The duct is isothermal, the gas is preheated, and the total pressure $p$ and the pressures of water vapour and oxygen are uniform. The wall gas is in equilibrium with intact chromia. The reaction then fixes the saturation pressure, $p_s\propto p_{\mathrm{H_2O}}\,p_{\mathrm{O_2}}^{3/4}$ at given temperature, and the ideal-gas law gives $c_s=p_s/(RT)$. The vapour is so dilute that its release does not change $Q$.

Plug flow means here that one number $c(x)$ describes the gas at distance $x$ from the inlet, and that vapour moves along the duct by flow alone. If the concentration $C$ and the axial velocity $u$ vary over the cross-section, the number to use is the flow average $c=Q^{-1}\int uC\,dA$, because $Qc$ is then the vapour carried through the section.

\section{First derivation: balance on a slice}

Consider the gas between $x$ and $x+dx$. Vapour enters at the rate $Qc(x)$, leaves at $Qc(x+dx)$, and is supplied by the wall strip of area $P\,dx$. In steady state,
\begin{equation}
Q\,[c(x+dx)-c(x)]=kP\,dx\,(c_s-c).
\end{equation}
Dividing by $Q\,dx$ and letting $dx\to0$ gives
\begin{equation}
\frac{dc}{dx}=\frac{c_s-c}{\ell},\qquad \ell=\frac{Q}{kP}.
\label{eq:ode}
\end{equation}
The deficit $y=c_s-c$ has $dy/dx=-dc/dx$, because $c_s$ is constant. Therefore $dy/y=-dx/\ell$. Integration from the inlet, where $c=0$ and $y=c_s$, gives $\ln(y/c_s)=-x/\ell$, or
\begin{equation}
c(x)=c_s\left(1-e^{-x/\ell}\right).
\label{eq:profile}
\end{equation}

The local wall flux is $j(x)=k\,y(x)=kc_se^{-x/\ell}$. The loss is its integral over the wall:
\begin{align}
M&=P\int_0^L kc_se^{-x/\ell}\,dx
 =kPc_s\,\ell\left(1-e^{-L/\ell}\right)\nonumber\\
 &=Qc_s\left(1-e^{-N}\right),
\label{eq:M}
\end{align}
where the last step uses $kP\ell=Q$ and $L/\ell=N$.

The profile shows why a long duct loses chromium in proportion to flow. The inlet flux $kc_s$ does not change with $Q$; what grows is the length of wall that still emits. The mean position of the loss is
\begin{align}
\bar x&=\frac{\int_0^L x\,e^{-x/\ell}dx}{\int_0^L e^{-x/\ell}dx}
=\frac{-\ell Le^{-N}+\ell^2(1-e^{-N})}{\ell(1-e^{-N})}\nonumber\\
&=\ell-\frac{L}{e^{N}-1},
\end{align}
the numerator being integrated by parts. In a long duct $\bar x\to\ell\propto Q$: doubling the flow doubles the emitting length.

\section{Second derivation: joining ducts end to end}

This route uses neither a differential equation nor an integral over the wall. Since exchange is proportional to the deficit, a duct of length $a$ multiplies any inlet deficit by a factor $T(a)$ that does not depend on the deficit itself. Join a second length $b$. Its inlet deficit is the outlet deficit of the first, so
\begin{equation}
T(a+b)=T(a)\,T(b).
\label{eq:semigroup}
\end{equation}
Cutting the duct into $n$ equal pieces gives $T(L)=[T(L/n)]^n$.

It remains to find $T$ for a short piece of length $\delta$. Let its inlet deficit be $y$, and put $\epsilon=kP\delta/Q$. The wall can only reduce the deficit, so the deficit inside the piece is at most $y$ and the uptake is at most $kP\delta\,y$. This uptake lowers the deficit by at most $\epsilon y$, so the deficit stays at or above $(1-\epsilon)y$, and the uptake is at least $kP\delta\,(1-\epsilon)y$. Dividing these two bounds by $Qy$ bounds the relative fall $1-T(\delta)$:
\begin{equation}
\epsilon(1-\epsilon)\le 1-T(\delta)\le\epsilon .
\end{equation}
With $\delta=L/n$ we have $\epsilon=N/n$, so $T(L/n)=1-N/n+r_n$ with $0\le r_n\le N^2/n^2$. Since $\ln(1+z)=z+O(z^2)$,
\begin{equation}
\ln T(L)=n\ln\left(1-\frac Nn+r_n\right)=-N+O\!\left(\frac1n\right)
\longrightarrow -N .
\end{equation}
Thus $T(L)=e^{-N}$. Clean inlet gas has deficit $c_s$, so the outlet concentration is $c_s(1-e^{-N})$. All vapour released by the wall leaves at the outlet, and
\begin{equation}
M=Q\,c(L)=Qc_s\left(1-e^{-N}\right),
\end{equation}
as in \eqref{eq:M}. The same argument for a duct that ends at $x$ gives \eqref{eq:profile}.

\section{When is a duct long?}

Because $\ell$ grows with $Q$, a given duct is long only below a certain flow. The shortfall of $M$ relative to $Qc_s$ is $e^{-N}$. It is at most a fraction $\eta$ if
\begin{equation}
N\ge\ln\frac1\eta
\quad\Longleftrightarrow\quad
Q\le\frac{kPL}{\ln(1/\eta)} .
\label{eq:limit}
\end{equation}
For one per cent, $N\ge\ln100=4.605$.

The response to a small change of flow is measured by the local exponent. At fixed $k$, $N\propto1/Q$, so $dN/d\ln Q=-N$ and
\begin{equation}
\frac{d\ln M}{d\ln Q}
=1+\frac{e^{-N}}{1-e^{-N}}\,(-N)
=1-\frac{N}{e^{N}-1}.
\label{eq:exponent}
\end{equation}
It tends to 1 for $N\gg1$ and to 0 for $N\ll1$. If $k\propto Q^m$ instead, then $dN/d\ln Q=-(1-m)N$ and the exponent is $1-(1-m)N/(e^N-1)$. For $m<1$ the long-duct limit is still 1, but the short-duct limit becomes $m$.

In the long-duct limit the loss takes a simple form in terms of the molar gas flow $\dot n$. From $Q=\dot nRT/p$ and $c_s=p_s/(RT)$,
\begin{equation}
M\to Qc_s=\dot n\,\frac{p_s}{p}.
\label{eq:molar}
\end{equation}
The transfer coefficient has dropped out, and temperature acts through $p_s$ alone.

\section{What each derivation assumes}

Both derivations need exchange proportional to the deficit, one number per cross-section and no axial diffusion. They use uniformity differently. The slice balance is local, so $k$ may vary along the duct: $dy/y=-kP\,dx/Q$ integrates to \eqref{eq:F} with $N=Q^{-1}\int_0^L kP\,dx$. It also shows where the wall is consumed. The joining argument in the form $T(L)=[T(L/n)]^n$ needs identical pieces. In return, \eqref{eq:semigroup} gives an exponential before $k$ is known, so the measured factor of one length would predict that of any multiple of it.

A slow surface reaction fits both. Let the reaction supply $k_r(c_s-c_i)$, where $c_i$ is the concentration in the gas at the wall. In steady state this equals $k(c_i-c)=j$. Adding $c_s-c_i=j/k_r$ and $c_i-c=j/k$ gives
\begin{equation}
j=\frac{c_s-c}{1/k+1/k_r}.
\end{equation}
The smaller effective coefficient lengthens $\ell$ but leaves \eqref{eq:molar} unchanged.

The assumption of one number per cross-section is the delicate one. In a round pipe of bore $d$ with vapour diffusivity $D$, let $Y$ be the local deficit, $\rho=2r/d$, $s=\pi Dx/Q$, and $v(\rho)$ the velocity divided by its mean. Radial diffusion then obeys
\begin{equation}
v\,\frac{\partial Y}{\partial s}=\frac1\rho\frac{\partial}{\partial\rho}
\left(\rho\frac{\partial Y}{\partial\rho}\right),\qquad Y(\rho=1)=0 .
\end{equation}
Its solutions are sums of modes decaying as $e^{-\lambda_ns}$, so the flow-averaged deficit is $y=c_s\sum_nw_ne^{-\lambda_ns}$ with $\sum_nw_n=1$. Far downstream the slowest mode remains and $dy/dx=-(\lambda_0\pi D/Q)\,y$. Comparison with $dy/dx=-(k\pi d/Q)\,y$ gives
\begin{equation}
k=\mathrm{Sh}\,\frac Dd,\qquad \mathrm{Sh}=\lambda_0 .
\end{equation}
Numerical solution gives $\mathrm{Sh}=3.657$ for the parabolic laminar profile, $v=2(1-\rho^2)$, and $5.783$ for a flat one. A constant $k$ is thus a property of the developed concentration profile.

Near the inlet several modes are present, and \eqref{eq:semigroup} fails because the gas leaving one piece is not uniform like the gas that entered it. For the parabolic profile $w_0=0.819$, so the shortfall of a long duct is $0.819\,e^{-N}$ instead of $e^{-N}$; the proportional law survives.

The short-duct plateau does not. Close to the wall the laminar velocity is $\gamma z$, with $z$ the distance from the wall and $\gamma\propto Q$. A vapour layer of thickness $\Delta$ forms in a time $\Delta^2/D$, while the gas in it needs a time $x/(\gamma\Delta)$ to arrive. Equating these gives $\Delta\sim(Dx/\gamma)^{1/3}$. The flux $Dc_s/\Delta$, and with it the loss of a very short laminar duct, then grows as $Q^{1/3}$. This holds while the wall gas stays in equilibrium. A finite surface rate caps the flux at $k_rc_s$, so at high enough flow the loss levels off again, at $k_rSc_s$.

\section{A hot-air duct}

Take a round duct with $d=2.0$~cm and $L=50$~cm at 1123~K and 760~Torr, with 23~Torr of water vapour. Rough typical values are $p_s=1.5\times10^{-4}$~Torr, which gives $c_s=2.142\times10^{-12}$~mol/cm$^3$, and $D=1.2$~cm$^2$/s. Every loss below is proportional to $p_s$ and inherits its uncertainty. More digits are carried than these inputs justify, so that the arithmetic can be followed. The developed laminar coefficient is
\begin{equation}
k=\frac{3.657\times1.2}{2.0}=2.19~\mathrm{cm/s},\qquad
kP=2.194\times2.0\,\pi=13.79~\mathrm{cm^2/s}.
\end{equation}
One standard litre per minute (slm, referred to 273.15~K and 1~atm) is 68.52~cm$^3$/s when hot. Hence $\ell=68.52/13.79=4.97$~cm and $N=50/4.97=10.1$. The exit gas falls short of saturation by $e^{-N}=0.0043$\,\%, and with 52.0~g/mol for chromium
\begin{equation}
M=68.52\times2.142\times10^{-12}\times3600\times52.0~\mathrm{g/h}
=27.5~\mu\mathrm{g/h}.
\end{equation}

The table gives losses in $\mu$g/h. The column $M_{\rm ent}$ includes all radial modes, for a parabolic velocity profile from the inlet on.
\begin{center}
\begin{tabular}{rrrrrr}
\hline
slm & $N$ & $M$ & $Qc_s$ & exponent & $M_{\rm ent}$\\
\hline
1 & 10.06 & 27.5 & 27.5 & 1.000 & 27.5\\
2 & 5.03 & 54.6 & 54.9 & 0.967 & 54.6\\
5 & 2.01 & 119 & 137 & 0.689 & 122\\
10 & 1.01 & 174 & 275 & 0.420 & 192\\
20 & 0.50 & 217 & 549 & 0.230 & 275\\
50 & 0.20 & 250 & 1374 & 0.097 & 412\\
\hline
\end{tabular}
\end{center}
From 1 to 2~slm the loss doubles to within one per cent. By \eqref{eq:limit}, it stays within 1\,\% of $Qc_s$ up to 2.18~slm. At high flow the constant-$k$ loss approaches its plateau $kPLc_s=276~\mu$g/h, but the entrance region matters there: at 50~slm it raises the loss by 65\,\% relative to the constant-$k$ value, above that plateau. Between 20 and 50~slm, $M_{\rm ent}$ has the mean exponent $\ln(412/275)/\ln2.5=0.44$, on its way down towards $1/3$ as long as the surface reaction is fast enough to keep the wall gas saturated.

The constant-$k$ inlet flux is 0.88~$\mu$g of chromium per cm$^2$ and hour. With a rough oxide density of 5.2~g/cm$^3$ this removes 2.5~$\mu$m of chromia in 1000~h. Right at the inlet the loss is higher, since $k$ is larger there; $k$ comes within 5\,\% of its constant value after $0.49\,\ell$.

Other omissions are small at 1~slm. For axial diffusion, insert $y\propto e^{-\beta x}$ into $Dy''-Uy'-(U/\ell)y=0$, where $U=21.8$~cm/s is the mean speed. This gives $D\beta^2+U\beta=U/\ell$, hence $1/\beta=\ell+\ell D\beta/U\simeq\ell+D/U$. In this plug-flow estimate the increase $D/U=0.055$~cm is 1.1\,\% of $\ell$, as the numerical solution of the same equation also finds; for the parabolic velocity profile the increase is smaller, about 0.7\,\%. If $k$ keeps its constant value, a surface reaction with $k_r=k$ halves $N$ and still leaves the exit gas 99.35\,\% saturated. In laminar flow the slower reaction also raises $k$, here by about 10\,\%, so the exit gas is a little closer to saturation, 99.5\,\%. At high flow the surface rate matters much more: with $k_r=k$ the loss at 50~slm falls from 412 to about 170~$\mu$g/h. Use of water and oxygen lowers $p_s$ by a fraction of about $7\times10^{-6}$.

These conditions resemble the air supply of a solid-oxide fuel cell, with air containing about 3\,\% water vapour. Real ducts are not isothermal. With a rough reaction enthalpy of 50~kJ/mol, a wall 10~K hotter has a saturation pressure 4.8\,\% higher, and the long-duct loss rises by the same fraction if the whole wall is hotter. Otherwise the net loss follows the wall temperature over the last few $\ell$ before the outlet: a hotter stretch far upstream hardly changes it, because the excess vapour returns to the wall downstream. For gas that enters cold, the temperature difference from the wall falls by a factor $e$ over about 3~cm at 1~slm, estimated with hot-gas properties. Heating from room temperature to within 10~K of the wall takes roughly 15~cm if buoyancy is ignored (for cold gas at this low speed it need not be small), which still leaves most of the duct to saturate the gas. These lengths grow in proportion to flow: the first reaches about 60~cm at 20~slm and 150~cm at 50~slm. The laminar velocity profile needs similar lengths to develop at these two flows. The high-flow rows of the table therefore require preheated gas and a long straight approach pipe; they also require $k_r\gg k$. Some chromia-forming steels carry an outer manganese--chromium spinel, which lowers $p_s$ below that of pure chromia; the long-duct loss falls in the same ratio. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
bore 2.0 cm, length 50 cm
temperature 1123 K
total pressure 760 Torr
water vapour pressure 23 Torr
oxygen pressure 155 Torr
saturation pressure (rough input) 1.50e-04 Torr
vapour diffusivity (rough input) 1.20 cm2/s
viscosity (rough input) 4.5e-05 Pa s
thermal diffusivity (rough input) 2.0 cm2/s
reaction enthalpy (rough input) 50 kJ/mol
chromia density (rough input) 5.2 g/cm3
saturation concentration c_s 2.142e-12 mol/cm3
Sherwood number, parabolic profile 3.657
Sherwood number, flat profile 5.783
mass-transfer coefficient k 2.194 cm/s
hot volume flow at 1 slm 68.52 cm3/s
mean gas speed at 1 slm 21.8 cm/s
decay length at 1 slm 4.97 cm
table: flow slm | decay length cm | N | exit saturation % | Cr loss ug/h | Q c_s ug/h | exponent | loss with entrance ug/h
  1 |    4.97 | 10.059 |  99.996 |   27.5 |    27.5 | 1.000 |   27.5
  2 |    9.94 |  5.030 |  99.346 |   54.6 |    54.9 | 0.967 |   54.6
  5 |   24.85 |  2.012 |  86.626 |  119.0 |   137.4 | 0.689 |  122.3
 10 |   49.70 |  1.006 |  63.430 |  174.3 |   274.7 | 0.420 |  192.4
 20 |   99.41 |  0.503 |  39.527 |  217.2 |   549.4 | 0.230 |  274.8
 50 |  248.52 |  0.201 |  18.224 |  250.3 |  1373.6 | 0.097 |  412.3
short-duct plateau k P L c_s 276.3 ug/h
largest flow for 1 % proportionality 2.18 slm
N at that flow 4.605
loss ratio on doubling flow, N from 30 to 15: 2.00000
loss ratio on doubling flow, N from 0.01 to 0.005: 1.0025
inlet Cr flux 0.880 ug/(cm2 h)
inlet chromia recession 2.47 nm/h
inlet chromia recession in 1000 h 2.47 um
entrance: k within 5 % of constant after 0.490 decay lengths
entrance: weight of slowest mode 0.819
entrance: flow exponent of very short laminar duct 0.343
axial diffusion: decay length at 1 slm longer by 1.10 %
slow surface (k_r = k): exit saturation at 1 slm 99.35 %
wall 10 K hotter: saturation pressure up by 4.8 %
heating length of cold gas at 1 slm 2.98 cm
Reynolds number at 1 slm 31; velocity profile develops over about 3 cm (rough rule)
Reynolds number at 50 slm 1525; velocity profile develops over about 153 cm (rough rule)
pressure drop at 50 slm 0.147 Torr
fall of saturation pressure by water and oxygen use 7.1e-06 (fraction)
\end{verbatim}
